**Point-charge attraction between two domain walls, tested with a chain of dipoles**

A head-to-head and a tail-to-tail wall a distance `r` apart in one long track attract as charges `+q` and `-q`, with `q = 2*Ms*w*t`. Here `Ms` is the saturation magnetization, `w` the track width and `t` its thickness. The equivalent applied field is `B_eq = mu0*q/(4*pi*r**2)`, which the output gives as 0.160 mT at 1000 nm. The program builds the track from 2000 dipoles, without putting in wall charges, and asserts that the energy change on moving a wall agrees with the charge formula at three separations, track ends included. At 1000 nm both routes print 0.1584 mT. It also asserts that the balance with a holding field is unstable, and that the corrections for charge spread and sideways moments agree with direct sums over the extended charges of an assumed wall profile; a real wall can give other values. For parallel tracks it asserts the position and size of the greatest driving field between bare point charges, 0.0616 mT at a spacing of 1000 nm. That figure leaves out the walls' sideways moments. When the two moments are parallel, they raise or lower it by about 20% for the wall profile assumed here, depending on their direction. The pinning and Earth's fields are rough inputs, used for comparison.

## Verification by program

```python
"""
Result under test: a head-to-head and a tail-to-tail wall in one long track,
a distance r apart, attract like point magnetic charges +q and -q with
q = 2*Ms*w*t.  The equivalent applied field is B_eq = mu0*q/(4*pi*r**2).
Ms: saturation magnetization (A/m); w, t: track width and thickness (m);
Delta: width parameter of a wall with Mx = -Ms*tanh(x/Delta).
"Field" means mu0*H in tesla.  SI units inside, practical units in the output.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

mu0, k_B, e_charge = const.mu_0, const.k, const.e
nm = 1e-9

# Inputs: geometry, and rough typical values for permalloy
Ms = 8.0e5
w, t, r = 100 * nm, 10 * nm, 1000 * nm
Delta = w / np.pi
track_length = 20000 * nm
temperature = 300.0
B_pinning = 1.0e-3
B_earth = 0.05e-3
area = w * t


def pair_field(charge, distance):
    return mu0 * charge / (4 * np.pi * distance**2)


q = 2 * Ms * area
B_eq = pair_field(q, r)
force = q * B_eq
energy = -mu0 * q**2 / (4 * np.pi * r)
assert abs(B_eq * 1e3 - 0.16) < 0.005

# Wall charge from the divergence of a smooth magnetization profile
step = 1e-3 * Delta


def charge_density(x):
    Mx = lambda s: -Ms * np.tanh(s / Delta)
    return -(Mx(x + step) - Mx(x - step)) / (2 * step)


q_integrated = area * Delta * quad(
    lambda u: charge_density(u * Delta), -20, 20, points=[0])[0]
assert abs(q_integrated / q - 1) < 1e-5

# Track as a chain of dipoles: no wall charges are put in
cell = 10 * nm
n_cells = round(track_length / cell)
moment = Ms * area * cell
index = np.arange(n_cells)
gap = np.abs(index[:, None] - index[None, :]).astype(float)
np.fill_diagonal(gap, np.inf)
coupling = -mu0 * moment**2 / (2 * np.pi * (gap * cell)**3)


def chain(n_reversed, shift=0):
    """Track along +x with a reversed block; shift moves its right wall."""
    signs = np.ones(n_cells)
    left = n_cells // 2 - n_reversed // 2
    signs[left:left + n_reversed + shift] = -1
    return signs


def dipolar_energy(signs):
    return 0.5 * signs @ (coupling @ signs)


def chain_field(n_reversed):
    """Dipolar force on the right wall divided by its force per tesla."""
    plus, minus = chain(n_reversed, 1), chain(n_reversed, -1)
    dipolar = dipolar_energy(plus) - dipolar_energy(minus)
    zeeman_per_tesla = -moment * (plus.sum() - minus.sum())
    return dipolar / zeeman_per_tesla, zeeman_per_tesla / (2 * cell)


def end_field(distance):
    half = track_length / 2
    return (pair_field(Ms * area, half - distance / 2)
            + pair_field(Ms * area, half + distance / 2))


for n in (50, 100, 200):
    found, force_per_tesla = chain_field(n)
    expected = pair_field(q, n * cell) - end_field(n * cell)
    # finite cell size gives a relative error of order 1/n**2
    assert abs(found / expected - 1) < 5e-4
    assert abs(force_per_tesla / q - 1) < 1e-9
B_chain = chain_field(100)[0]

# With the balancing field on, the energy is at a maximum: unstable balance
B_hold = -B_chain


def held_energy(shift):
    signs = chain(100, shift)
    return dipolar_energy(signs) - B_hold * moment * signs.sum()


assert held_energy(10) < held_energy(0)
assert held_energy(-10) < held_energy(0)

# Spread of the charge: leading correction against direct quadrature
x = np.linspace(-12, 12, 97) * Delta
weight_x = 1 / np.cosh(x / Delta)**2
weight_x /= weight_x.sum()
separation = r + x[:, None] - x[None, :]
weight_xx = weight_x[:, None] * weight_x[None, :]


def difference_nodes(width, order):
    """Difference of two independent uniform positions across a width."""
    node, weight = np.polynomial.legendre.leggauss(order)
    u = width * (node + 1) / 2
    return u, weight * (width - u) / width


spread_sum = 0.0
for dy, wy in zip(*difference_nodes(w, 12)):
    for dz, wz in zip(*difference_nodes(t, 4)):
        distance = np.sqrt(separation**2 + dy**2 + dz**2)
        spread_sum += wy * wz * np.sum(weight_xx * separation / distance**3)
spread_direct = spread_sum * r**2 - 1
var_x = 2 * np.pi**2 * Delta**2 / 12
var_y, var_z = 2 * w**2 / 12, 2 * t**2 / 12
spread_formula = 1.5 * (2 * var_x - var_y - var_z) / r**2
assert abs(spread_direct / spread_formula - 1) < 0.05

# Sideways moments of two parallel transverse walls, from edge charges
m_side = np.pi * Delta * Ms * area
dipole_force = 3 * mu0 * m_side**2 / (4 * np.pi * r**4)
edge = Ms * t / np.cosh(x / Delta) * (x[1] - x[0])
same = 1 / separation**2
opposite = separation / (separation**2 + w**2)**1.5
edge_force = mu0 / (4 * np.pi) * 2 * np.sum(
    edge[:, None] * edge[None, :] * (same - opposite))
# finite wall size changes the point-dipole force by a few per cent
assert edge_force > 0
assert abs(edge_force / dipole_force - 1) < 0.07

# Parallel tracks: driving field from the slope of the point-charge energy
# (sideways moments of the walls are left out)
def parallel_drive(offset):
    h = 1e-4 * r
    U = lambda s: -mu0 * q**2 / (4 * np.pi * np.hypot(s, r))
    return (U(offset + h) - U(offset - h)) / (2 * h * q)


best = minimize_scalar(lambda s: -parallel_drive(s * r) / B_eq,
                       bounds=(0.01, 3), method="bounded")
B_parallel = -best.fun * B_eq
assert abs(parallel_drive(0.0)) < 1e-9 * B_eq
assert abs(best.x - 1 / np.sqrt(2)) < 1e-3
assert abs(B_parallel / B_eq - 2 / (3 * np.sqrt(3))) < 1e-5

# Work done by the attraction as the gap closes, by integrating the force
r_closer = 900 * nm
work = quad(lambda s: q * pair_field(q, s * nm) * nm,
            r_closer / nm, r / nm)[0]
assert abs(work / (-energy * (r / r_closer - 1)) - 1) < 1e-8
thermal = k_B * temperature
r_pinning = r * np.sqrt(B_eq / B_pinning)
assert abs(pair_field(q, r_pinning) / B_pinning - 1) < 1e-10

print(f"Saturation magnetization (rough): {Ms/1e3:.0f} kA/m")
print(f"Track width: {w/nm:.0f} nm")
print(f"Track thickness: {t/nm:.0f} nm")
print(f"Wall separation: {r/nm:.0f} nm")
print(f"Cross-section: {area:.2e} m^2")
print(f"Wall charge q: {q:.3e} A m")
print(f"Charge from integrated profile: {q_integrated:.3e} A m")
print(f"Attractive force: {force:.3e} N = {force*1e12:.3f} pN")
print(f"Pair energy: {energy:.3e} J = {energy/e_charge:.3f} eV")
print(f"Equivalent field: {B_eq:.3e} T = {B_eq*1e3:.3f} mT")
print(f"Equivalent field at 500 nm: {pair_field(q, r/2)*1e3:.3f} mT")
print(f"Equivalent field at 2000 nm: {pair_field(q, 2*r)*1e3:.3f} mT")
print(f"Dipole chain: cell length {cell/nm:.0f} nm, {n_cells} cells")
print(f"Track length: {track_length/nm:.0f} nm")
print(f"Chain field, ends included: {B_chain*1e3:.4f} mT")
print(f"Charge formula minus ends: {(B_eq-end_field(r))*1e3:.4f} mT")
print(f"Weakening by track ends: {100*end_field(r)/B_eq:.2f} %")
print(f"Wall width parameter Delta: {Delta/nm:.1f} nm")
print(f"Charge spread, quadrature: {100*spread_direct:+.3f} %")
print(f"Charge spread, formula: {100*spread_formula:+.3f} %")
print(f"Sideways moment of a wall: {m_side:.2e} A m^2")
print(f"Sideways moments, point formula: {100*dipole_force/force:.2f} %")
print(f"Sideways moments, edge charges: {100*edge_force/force:.2f} %")
print(f"Parallel tracks, spacing: {r/nm:.0f} nm")
print(f"Parallel tracks, best offset: {best.x*r/nm:.0f} nm")
print(f"Parallel tracks, greatest drive: {B_parallel*1e3:.4f} mT")
print(f"Parallel-to-collinear ratio: {B_parallel/B_eq:.3f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal/e_charge:.4f} eV")
print(f"Gap after closing: {r_closer/nm:.0f} nm")
print(f"Work done in closing: {work/e_charge:.3f} eV")
print(f"Work divided by kT: {work/thermal:.1f}")
print(f"Pinning field (rough): {B_pinning*1e3:.0f} mT")
print(f"Pinning field / attraction: {B_pinning/B_eq:.2f}")
print(f"Separation where attraction = pinning: {r_pinning/nm:.0f} nm")
print(f"Earth's field (rough): {B_earth*1e3:.2f} mT")
print(f"Earth's field / attraction: {B_earth/B_eq:.2f}")
print("all assertions hold")
```

Output:

```
Saturation magnetization (rough): 800 kA/m
Track width: 100 nm
Track thickness: 10 nm
Wall separation: 1000 nm
Cross-section: 1.00e-15 m^2
Wall charge q: 1.600e-09 A m
Charge from integrated profile: 1.600e-09 A m
Attractive force: 2.560e-13 N = 0.256 pN
Pair energy: -2.560e-19 J = -1.598 eV
Equivalent field: 1.600e-04 T = 0.160 mT
Equivalent field at 500 nm: 0.640 mT
Equivalent field at 2000 nm: 0.040 mT
Dipole chain: cell length 10 nm, 2000 cells
Track length: 20000 nm
Chain field, ends included: 0.1584 mT
Charge formula minus ends: 0.1584 mT
Weakening by track ends: 1.01 %
Wall width parameter Delta: 31.8 nm
Charge spread, quadrature: +0.250 %
Charge spread, formula: +0.247 %
Sideways moment of a wall: 8.00e-17 A m^2
Sideways moments, point formula: 0.75 %
Sideways moments, edge charges: 0.78 %
Parallel tracks, spacing: 1000 nm
Parallel tracks, best offset: 707 nm
Parallel tracks, greatest drive: 0.0616 mT
Parallel-to-collinear ratio: 0.385
Temperature: 300 K
Thermal energy kT: 0.0259 eV
Gap after closing: 900 nm
Work done in closing: 0.178 eV
Work divided by kT: 6.9
Pinning field (rough): 1 mT
Pinning field / attraction: 6.25
Separation where attraction = pinning: 400 nm
Earth's field (rough): 0.05 mT
Earth's field / attraction: 0.31
all assertions hold
```
